Dear Marta,

The field-emission current of your W(310) tip at $F=4\,\mathrm{V/nm}$ can be modelled with a patch of metal that carries a few transverse modes. The patch reproduces the Fowler--Nordheim equation with image rounding, and every factor can be traced to a step in the solution. The equation reads
\begin{equation}
J=\frac{aF^{2}}{\phi\,t^{2}}\exp\!\left(-\frac{v\,b\,\phi^{3/2}}{F}\right),\qquad
a=\frac{e^{3}}{8\pi h},\qquad b=\frac{4\sqrt{2m}}{3e\hbar},
\label{fn}
\end{equation}
with the image corrections
\begin{equation}
f=\frac{e^{3}F}{4\pi\varepsilon_0\phi^{2}},\qquad
t=v-\frac43 f\frac{dv}{df},\qquad
v\approx 1-f+\frac f6\ln f .
\label{corr}
\end{equation}
Here $e>0$ is the elementary charge, $F>0$ the magnitude of the field, $\phi$ the work function as an energy and $m$ the free-electron mass. The constants are $a=1541\,\mathrm{nA\,eV\,V^{-2}}$ and $b=6.831\,\mathrm{V\,nm^{-1}\,eV^{-3/2}}$.

\section*{The model}

The facet is a flat free-electron metal at zero temperature. Its work function is assumed to be $\phi=4.3\,\mathrm{eV}$, so the numbers below belong to this model and not to tungsten itself. The surface is at $x=0$, and energies are counted from the Fermi level. Outside the metal an electron has the potential energy
\begin{equation}
U(x)=\phi-eFx-\frac{e^{2}}{16\pi\varepsilon_0x}.
\label{barrier}
\end{equation}
The last term is the image energy in the emitter; the model contains no image in the counter electrode. The transmission probability is taken in the simple WKB form $D=e^{-G}$, and $f<1$, so that a barrier remains at the Fermi level.

The facet is divided into square patches of side $L$, with an assumed $L=3\,\mathrm{nm}$. Periodic boundary conditions on one patch give transverse modes labelled by two integers, with energies
\begin{equation}
\varepsilon_{n_yn_z}=\frac{h^{2}}{2mL^{2}}\left(n_y^{2}+n_z^{2}\right).
\label{modes}
\end{equation}
The barrier depends on $x$ alone, so an electron stays in its mode while it tunnels.

\section*{One mode: the barrier}

Take first an electron at the Fermi level in the mode $n_y=n_z=0$. All its energy belongs to the motion along $x$. With $x=(\phi/eF)\,u$ the WKB exponent becomes
\begin{equation}
G=\frac{2\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}\!\sqrt{U(x)}\,dx=\frac{b\phi^{3/2}}{F}\,v,\qquad
v=\frac32\int_{u_1}^{u_2}\!\sqrt{1-u-\frac{f}{4u}}\;du .
\label{vint}
\end{equation}
The turning points are $u_{1}=(1-q)/2$ and $u_{2}=(1+q)/2$, with $q=\sqrt{1-f}$. The radicand equals $(u-u_1)(u_2-u)/u$. Set $u=u_2(1-\mu\sin^2\theta)$ with $\mu=1-u_1/u_2=2q/(1+q)$. Then
\begin{equation}
v=3u_2^{3/2}\mu^{2}\int_0^{\pi/2}\frac{\sin^2\theta\cos^2\theta}{\sqrt{1-\mu\sin^2\theta}}\,d\theta
=u_2^{3/2}\bigl[(2-\mu)\,\mathrm E(\mu)-2(1-\mu)\,\mathrm K(\mu)\bigr],
\label{red}
\end{equation}
where the complete elliptic integrals are defined by
\begin{equation}
\mathrm K(\mu)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-\mu\sin^2\theta}},\qquad
\mathrm E(\mu)=\int_0^{\pi/2}\sqrt{1-\mu\sin^2\theta}\;d\theta .
\end{equation}
Since $2-\mu=1/u_2$ and $1-\mu=u_1/u_2$, this simplifies to
\begin{equation}
v=\sqrt{\frac{1+q}{2}}\,\bigl[\mathrm E(\mu)-(1-q)\,\mathrm K(\mu)\bigr].
\label{vclosed}
\end{equation}

The derivative follows from \eqref{vint}. The integrand vanishes at both turning points, so their shifts contribute nothing, and the same substitution gives
\begin{equation}
\frac{dv}{df}=-\frac{3}{16}\int_{u_1}^{u_2}\frac{du}{\sqrt{u(u-u_1)(u_2-u)}}=-\frac{3}{8\sqrt{u_2}}\,\mathrm K(\mu).
\end{equation}
When this is put into the definition of $t$, with $f=4u_1u_2$, the terms in $\mathrm K$ cancel:
\begin{equation}
t=\sqrt{\frac{1+q}{2}}\;\mathrm E(\mu).
\label{tclosed}
\end{equation}

\section*{One mode: the current}

An electron whose energy along $x$ lies a depth $w$ below the Fermi level meets a barrier of the same shape, with $\phi$ replaced by $\phi+w$. At fixed $F$ the parameter $f$ varies as $\phi^{-2}$, so
\begin{equation}
\frac{dG}{d\phi}=\frac{3b\phi^{1/2}}{2F}\left(v-\frac43f\frac{dv}{df}\right)=\frac1d,\qquad
d=\frac{2F}{3b\phi^{1/2}t}=\frac{e\hbar F}{2t\sqrt{2m\phi}} .
\label{d}
\end{equation}
This is where $t$ enters. The model keeps the tangent, $G(\phi+w)\to G+w/d$, and lets the band extend downwards without limit.

In one dimension the velocity cancels against the density of states, and each mode with two spins carries $(2e/h)\,D$ per unit energy. For the lowest mode, integration over the occupied energies gives
\begin{equation}
I_1=\frac{2e}{h}\int_0^\infty e^{-G-w/d}\,dw=\frac{2e}{h}\,d\,e^{-G}.
\label{i1}
\end{equation}
A mode with transverse energy $\varepsilon$ has that much less energy along $x$, and its current is $I_1e^{-\varepsilon/d}$.

\section*{A few modes: the patch}

The exponential of \eqref{modes} factorises, so the current density of the patch is
\begin{equation}
J_L=\frac{I_1}{L^{2}}\,S^{2},\qquad S=\sum_{n=-\infty}^{\infty}e^{-\eta n^{2}},\qquad \eta=\frac{h^{2}}{2mL^{2}d}.
\label{patch}
\end{equation}
Poisson summation turns $S$ into
\begin{equation}
S=\sqrt{\frac{\pi}{\eta}}\left[1+2\sum_{k=1}^{\infty}e^{-\pi^{2}k^{2}/\eta}\right].
\label{poisson}
\end{equation}
The bracket is the trace of the finite patch. It disappears when the patches are joined into a plane. An electron may then acquire a Bloch phase $2\pi\vartheta$ from one patch to the next, which replaces $n$ by $n+\vartheta$. The average over all phases joins the pieces of the sum into one integral:
\begin{equation}
\int_0^1\sum_{n=-\infty}^{\infty}e^{-\eta(n+\vartheta)^2}\,d\vartheta=\int_{-\infty}^{\infty}e^{-\eta z^{2}}dz=\sqrt{\frac{\pi}{\eta}} .
\label{twist}
\end{equation}
The phases along $y$ and $z$ are independent, so $S^2$ is replaced by $\pi/\eta$. For every $L$ the current density is therefore
\begin{equation}
J=\frac{I_1}{L^{2}}\frac{\pi}{\eta}=\frac{I_1}{A_1}=\frac{em\,d^{2}}{2\pi^{2}\hbar^{3}}\,e^{-G},\qquad A_1=\frac{h^{2}}{2\pi m d}.
\label{jd}
\end{equation}
Inserting $d$ from \eqref{d} gives $e^{3}F^{2}/(8\pi h\phi t^{2})$ in front of the exponential, which is \eqref{fn}. One factor $d\propto F/(\phi^{1/2}t)$ comes from the energies within a mode, the other from the number of modes that contribute. Together they make the prefactor $F^2/(\phi t^2)$.

\section*{Numbers}

At $4\,\mathrm{V/nm}$ the scaled field is $f=0.3115$. The barrier seen at the Fermi level runs from $0.0915$ to $0.983\,\mathrm{nm}$, and its top lies $\phi(1-\sqrt f)=1.90\,\mathrm{eV}$ above that level. The closed forms \eqref{vclosed} and \eqref{tclosed} give
\begin{equation}
v=0.6259,\qquad t=1.051,\qquad G=9.530,\qquad d=0.179\,\mathrm{eV}.
\end{equation}
The lowest mode carries $I_1=1.01\,\mathrm{nA}$, and the area per effective mode is $A_1=2.67\,\mathrm{nm^2}$. Their quotient is
\begin{equation}
J=0.377\,\mathrm{nA/nm^2}.
\end{equation}

For the single patch with zero Bloch phase, $\eta=0.933$. The sum then builds up as follows.

\begin{center}
\begin{tabular}{lcc}
modes kept & number & current density$/J$\\
\hline
$n_y=n_z=0$ & 1 & 0.2970\\
$|n_y|,|n_z|\le1$ & 9 & 0.9481\\
$|n_y|,|n_z|\le2$ & 25 & 0.9996\\
all & $\infty$ & 1.00010
\end{tabular}
\end{center}

Nine modes thus supply more than nine tenths of the plane's current density. The last entry is the square of the bracket in \eqref{poisson}.

\section*{Comparison with the general statement}

The first comparison concerns $v$. The short formula in \eqref{corr} agrees with the barrier integral at both ends of its range, $v=1$ at $f=0$ and $v=0$ at $f=1$. Its own derivative gives
\begin{equation}
t\approx1+\frac f9-\frac f{18}\ln f .
\end{equation}
At your field the short formulas yield $v=0.6279$ and $t=1.055$, and the current density becomes $0.9623$ times the value from the closed forms.

The second comparison concerns the tangent in \eqref{d}. Without it, the plane's current density follows from counting the occupied transverse states at depth $w$, which number $mw/(2\pi\hbar^{2})$ per unit area and spin. With $w=sd$, the ratio of this current density to \eqref{jd} is
\begin{equation}
\rho=\int_0^{s_{\max}}s\,\exp\!\bigl[G(\phi)-G(\phi+sd)\bigr]\,ds .
\label{rho}
\end{equation}
The tangent turns the integrand into $s\,e^{-s}$, whose integral up to infinity is 1. With the full function $G$ and a band $s_{\max}=40$ widths deep, $\rho=0.9512$. The tangent therefore overestimates the current of this model.

The third comparison removes the image term. Then $v=t=1$, the barrier is a triangle, and the current density at the same $F$ and $\phi$ is smaller by the factor
\begin{equation}
\frac{J}{J_{\rm triangle}}=\frac{1}{t^{2}}\exp\!\left[\frac{(1-v)\,b\phi^{3/2}}{F}\right]=270.
\end{equation}

The slope of a Fowler--Nordheim plot responds much less. If you plot $\ln(t^{2}J/F^{2})$ against $1/F$ at fixed $\phi$, the slope is
\begin{equation}
-b\phi^{3/2}\left(v-f\frac{dv}{df}\right)=-b\phi^{3/2}\,\frac{v+3t}{4},
\label{slope}
\end{equation}
where the second form uses the definition of $t$. The factor $(v+3t)/4$ equals $0.9449$ here. Reading this slope with the triangular formula $-b\phi^{3/2}$ would return a work function of $4.14\,\mathrm{eV}$ instead of the assumed $4.3\,\mathrm{eV}$. For an emission area or an absolute current, the image term has to be kept in the exponent: left out, it would make the area deduced from a given current too large by the factor $270$.

With best wishes,

Henrik